# Effective-mode energy and Huang–Rhys factor of a displaced harmonic lattice: verification in Python

```python
"""Effective-mode theorem for displaced harmonic oscillators.

Modes have frequencies w_k and mass-weighted displacements q_k (hbar = 1):
  relaxation energy E = sum w_k^2 q_k^2 / 2,  Huang-Rhys S = sum w_k q_k^2 / 2.
One mode with Omega^2 = sum w_k^2 q_k^2 / sum q_k^2 and the full displacement
gives the same E, but S_eff >= S; equality needs equal w_k on displaced modes.
In the example, quanta are in meV and displacements in amu^(1/2) Angstrom;
UNIT = hbar^2 / (amu Angstrom^2) in meV restores hbar.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

UNIT = const.hbar**2 / (const.atomic_mass * 1e-20) / const.e * 1e3
KB = const.k / const.e * 1e3          # meV per kelvin
rng = np.random.default_rng(7)


def effective(w, q):
    """Root-mean-square frequency and full displacement."""
    return np.sqrt(np.sum(w**2 * q**2) / np.sum(q**2)), np.sqrt(np.sum(q**2))


def huang_rhys(w, q, unit=1.0):
    return w * q**2 / (2 * unit)


def coth_factor(w, kt):
    return np.ones_like(w) if kt == 0 else 1 / np.tanh(w / (2 * kt))


def oscillator_matrices(quantum, size):
    """Position and derivative matrices in the number basis."""
    b = np.diag(np.sqrt(np.arange(1, size)), 1)
    position = np.sqrt(UNIT / (2 * quantum)) * (b + b.T)
    derivative = np.sqrt(quantum / (2 * UNIT)) * (b - b.T)
    return position, derivative


def populations(quantum, kt, size):
    n = np.arange(size)
    p = (n == 0).astype(float) if kt == 0 else np.exp(-quantum * n / kt)
    return p / p.sum()


def diagonalized_line(quantum, shift, kt=0.0, upper=None, size=150):
    """Phonon number, 0-0 overlap, line mean and variance by diagonalization."""
    upper = quantum if upper is None else upper
    x, d = oscillator_matrices(quantum, size + 2)
    y = x - shift * np.eye(size + 2)
    h = -UNIT / 2 * d @ d + upper**2 / (2 * UNIT) * y @ y
    energy, vec = np.linalg.eigh(h[:size, :size])
    n = np.arange(size)
    weight = populations(quantum, kt, size)[:, None] * vec**2
    gap = energy[None, :] - quantum * (n[:, None] + 0.5)
    mean = np.sum(weight * gap)
    variance = np.sum(weight * (gap - mean)**2)
    return np.sum(n * vec[:, 0]**2), vec[0, 0]**2, mean, variance


def traced_exponent(quantum, shift, kt, size=150):
    """-2 ln of the thermal average of the translation operator."""
    _, d = oscillator_matrices(quantum, size)
    translation = expm(-shift * d)
    return -2 * np.log(np.sum(populations(quantum, kt, size)
                              * np.diag(translation)))


# Cartesian Hessian: energy and path curvature against normal modes
for _ in range(20):
    size = 9
    a = rng.normal(size=(size, size))
    hessian = a @ a.T + 0.1 * np.eye(size)
    mass = rng.uniform(1, 20, size)
    dr = rng.normal(size=size)

    def path_energy(t):
        return 0.5 * (t * dr) @ hessian @ (t * dr)

    w2, modes = np.linalg.eigh(hessian / np.sqrt(np.outer(mass, mass)))
    w, q = np.sqrt(w2), modes.T @ (np.sqrt(mass) * dr)
    omega, dq = effective(w, q)
    step = 0.01
    curvature = (path_energy(step) - 2 * path_energy(0)
                 + path_energy(-step)) / step**2
    assert np.isclose(curvature / np.sum(mass * dr**2), omega**2, rtol=1e-9)
    assert np.isclose(path_energy(1), 0.5 * omega**2 * dq**2, rtol=1e-9)

# Inequalities, exact excess and upper bound on random mode sets
for _ in range(3000):
    count = rng.integers(2, 9)
    w, q = rng.uniform(0.05, 1, count), rng.normal(size=count)
    omega, dq = effective(w, q)
    s, s_eff = huang_rhys(w, q).sum(), huang_rhys(omega, dq)
    p = q**2 / dq**2
    spread = 0.5 * np.sum(np.outer(p, p) * (w[:, None] - w[None, :])**2)
    excess = dq**2 / 2 * spread / (omega + p @ w)
    assert s_eff > s and np.isclose(s_eff - s, excess, rtol=1e-7, atol=1e-12)
    assert s_eff / s <= (w.min() + w.max()) / (2 * np.sqrt(w.min() * w.max())) + 1e-12
    kt = rng.uniform(0.02, 1)
    many = huang_rhys(w, q) * coth_factor(w, kt)
    one = s_eff * coth_factor(omega, kt)
    assert one >= many.sum() * (1 - 1e-12)
    assert one * omega**2 <= np.sum(many * w**2) * (1 + 1e-12)

# Equality: undisplaced modes may have any frequency
w, q = np.array([0.4, 0.4, 0.4, 0.9]), np.array([1.0, -0.3, 0.7, 0.0])
assert np.isclose(huang_rhys(*effective(w, q)), huang_rhys(w, q).sum(), rtol=1e-14)
q[3] = 0.01
assert huang_rhys(*effective(w, q)) > huang_rhys(w, q).sum() * (1 + 1e-6)

# Series behind the temperature result; allowance is the omitted tail
terms = np.arange(1, 100001)
for y in (0.3, 1.7, 4.0):
    series = 1 + 2 * np.sum(y**2 / (y**2 + (terms * np.pi)**2))
    assert abs(series - y / np.tanh(y)) < 2.2 * y**2 / (np.pi**2 * terms[-1])

# Worked example: rough, round values in the regime of a GaN deep acceptor
w = np.array([20.0, 35.0, 70.0, 85.0])
q = np.array([1.2, 0.9, 0.5, 0.3])
zero_phonon_ev, temperature = 2.60, 300.0
kt = KB * temperature
omega, dq = effective(w, q)
s_k = huang_rhys(w, q, UNIT)
s, s_eff = s_k.sum(), huang_rhys(omega, dq, UNIT)
e_k = w**2 * q**2 / (2 * UNIT)
e_rel = e_k.sum()
mean_w = np.sum(q**2 * w) / dq**2
deviation = np.sqrt(np.sum(q**2 * (w - mean_w)**2) / dq**2)

all_w, all_q = np.append(w, omega), np.append(q, dq)
all_s = np.append(s_k, s_eff)
exponents, widths = {}, {}
for label, heat in (("0 K", 0.0), ("300 K", kt)):
    lines = np.array([diagonalized_line(a, b, heat) for a, b in zip(all_w, all_q)])
    factor = coth_factor(all_w, heat)
    assert np.allclose(lines[:, 0], all_s, rtol=1e-7)
    assert np.allclose(-np.log(lines[:, 1]), all_s, rtol=1e-7)
    assert np.allclose(lines[:, 3], all_s * all_w**2 * factor, rtol=1e-7)
    assert np.isclose(lines[:4, 2].sum(), lines[4, 2], rtol=1e-8)
    assert np.isclose(lines[4, 2], e_rel, rtol=1e-8)
    traced = np.array([traced_exponent(a, b, heat) for a, b in zip(all_w, all_q)])
    assert np.allclose(traced, all_s * factor, rtol=1e-7)
    exponents[label] = (traced[:4].sum(), traced[4])
    widths[label] = (np.sqrt(lines[:4, 3].sum()), np.sqrt(lines[4, 3]))

# Largest possible ratio in the example's frequency range
low, high = w.min(), w.max()


def two_mode_ratio(p_high):
    pair_w = np.array([low, high])
    pair_q = np.sqrt([1 - p_high, p_high])
    return huang_rhys(*effective(pair_w, pair_q)) / huang_rhys(pair_w, pair_q).sum()


best = minimize_scalar(lambda p: -two_mode_ratio(p), bounds=(0, 1),
                       method="bounded", options={"xatol": 1e-9})
assert np.isclose(-best.fun, (low + high) / (2 * np.sqrt(low * high)), rtol=1e-9)
assert np.isclose(best.x, low / (low + high), atol=1e-5)

# A different single mode that keeps E and S but not the displacement
w_alt = e_rel / s
q_alt = np.sqrt(2 * UNIT * s / w_alt)
alternative = diagonalized_line(w_alt, q_alt)
assert np.isclose(alternative[0], s) and np.isclose(alternative[2], e_rel)
assert w_alt > omega and q_alt < dq

# Neglected polar relaxation outside a sphere, rough GaN permittivities
radius_nm, eps_fast, eps_static, lo_quantum = 0.8, 5.4, 9.5, 90.0
polar = (const.e / (8 * np.pi * const.epsilon_0 * radius_nm * 1e-9)
         * (1 / eps_fast - 1 / eps_static) * 1e3)
w_polar = np.append(w, lo_quantum)
q_polar = np.append(q, np.sqrt(2 * UNIT * polar) / lo_quantum)
s_polar = huang_rhys(w_polar, q_polar, UNIT).sum()
s_polar_eff = huang_rhys(*effective(w_polar, q_polar), UNIT)
assert s_polar_eff > s_polar

# Neglected frequency change: upper surface softer by ten percent
soft = 0.9
soft_exponent = [-np.log(diagonalized_line(a, b, upper=soft * a)[1])
                 for a, b in zip(all_w, all_q)]
soft_energy = np.sum((soft * w)**2 * q**2) / (2 * UNIT)

# Neglected anharmonicity: Morse curve with the same curvature
depth = 9000.0
reduced = np.sqrt(omega**2 / (2 * UNIT * depth)) * dq
stretch = depth * (1 - np.exp(-reduced))**2
compress = depth * (1 - np.exp(reduced))**2

emission = zero_phonon_ev - e_rel / 1e3
to_nm = const.h * const.c / const.e * 1e9
print(f"hbar^2/(amu A^2) = {UNIT:.4f} meV")
for i in range(4):
    print(f"mode {i+1}: quantum {w[i]:.0f} meV, q {q[i]:.1f} amu^1/2 A, "
          f"p {q[i]**2/dq**2:.4f}, S {s_k[i]:.3f}, E {e_k[i]:.1f} meV")
print(f"total displacement = {dq:.4f} amu^1/2 A")
print(f"total displacement squared = {dq**2:.3f} amu A^2")
print(f"weighted mean quantum = {mean_w:.3f} meV")
print(f"weighted standard deviation of quanta = {deviation:.3f} meV")
print(f"effective quantum (rms) = {omega:.3f} meV")
print(f"relaxation energy, mode sum = {e_rel:.2f} meV")
print(f"relaxation energy, effective mode = {omega**2*dq**2/(2*UNIT):.2f} meV")
print(f"relaxation energy = {e_rel/1e3/const.value('Hartree energy in eV'):.6f} hartree")
print(f"S, mode sum = {s:.3f} (dimensionless)")
print(f"S, effective mode = {s_eff:.3f} (dimensionless)")
print(f"S excess = {s_eff-s:.3f}; ratio = {s_eff/s:.4f} (dimensionless)")
print(f"largest ratio for quanta {low:.0f} to {high:.0f} meV = {-best.fun:.4f}")
print(f"weight of upper mode at largest ratio = {best.x:.4f}")
print(f"0 K zero-phonon weight, modes = {np.exp(-s):.3e}")
print(f"0 K zero-phonon weight, effective = {np.exp(-s_eff):.3e}")
print(f"zero-phonon weight, effective/modes = {np.exp(s-s_eff):.3f}")
print(f"zero-phonon energy = {zero_phonon_ev:.2f} eV = {to_nm/zero_phonon_ev:.1f} nm")
print(f"mean emission energy = {emission:.3f} eV; equivalent {to_nm/emission:.1f} nm")
print(f"kT at {temperature:.0f} K = {kt:.3f} meV")
for label in exponents:
    print(f"{label} Debye-Waller exponent: modes {exponents[label][0]:.3f}, "
          f"effective {exponents[label][1]:.3f}, "
          f"ratio {exponents[label][1]/exponents[label][0]:.4f}")
    print(f"{label} line standard deviation: modes {widths[label][0]:.2f} meV, "
          f"effective {widths[label][1]:.2f} meV")
print(f"mode keeping E and S: quantum {w_alt:.3f} meV, q {q_alt:.4f} amu^1/2 A")
print(f"polar inputs: radius {radius_nm:.1f} nm, eps_inf {eps_fast:.1f}, "
      f"eps_0 {eps_static:.1f}, LO quantum {lo_quantum:.0f} meV")
print(f"neglected polar relaxation = {polar:.1f} meV; S = {polar/lo_quantum:.3f}")
print(f"with polar mode: S {s_polar:.3f}, S_eff {s_polar_eff:.3f}, "
      f"ratio {s_polar_eff/s_polar:.4f}")
print(f"upper frequencies times {soft:.1f}: upper-surface E = {soft_energy:.1f} meV")
print(f"softened 0-0 exponent: modes {sum(soft_exponent[:4]):.3f}, "
      f"effective {soft_exponent[4]:.3f}")
print(f"Morse depth = {depth/1e3:.1f} eV; reduced displacement = {reduced:.4f}")
print(f"Morse E: stretch {stretch:.1f} meV ({100*(stretch/e_rel-1):+.1f} %), "
      f"compression {compress:.1f} meV ({100*(compress/e_rel-1):+.1f} %)")
print("tests ok")
```

Output:

```
hbar^2/(amu A^2) = 4.1802 meV
mode 1: quantum 20 meV, q 1.2 amu^1/2 A, p 0.5560, S 3.445, E 68.9 meV
mode 2: quantum 35 meV, q 0.9 amu^1/2 A, p 0.3127, S 3.391, E 118.7 meV
mode 3: quantum 70 meV, q 0.5 amu^1/2 A, p 0.0965, S 2.093, E 146.5 meV
mode 4: quantum 85 meV, q 0.3 amu^1/2 A, p 0.0347, S 0.915, E 77.8 meV
total displacement = 1.6093 amu^1/2 A
total displacement squared = 2.590 amu A^2
weighted mean quantum = 31.776 meV
weighted standard deviation of quanta = 17.883 meV
effective quantum (rms) = 36.463 meV
relaxation energy, mode sum = 411.89 meV
relaxation energy, effective mode = 411.89 meV
relaxation energy = 0.015137 hartree
S, mode sum = 9.844 (dimensionless)
S, effective mode = 11.296 (dimensionless)
S excess = 1.452; ratio = 1.1475 (dimensionless)
largest ratio for quanta 20 to 85 meV = 1.2733
weight of upper mode at largest ratio = 0.1905
0 K zero-phonon weight, modes = 5.306e-05
0 K zero-phonon weight, effective = 1.242e-05
zero-phonon weight, effective/modes = 0.234
zero-phonon energy = 2.60 eV = 476.9 nm
mean emission energy = 2.188 eV; equivalent 566.6 nm
kT at 300 K = 25.852 meV
0 K Debye-Waller exponent: modes 9.844, effective 11.296, ratio 1.1475
0 K line standard deviation: modes 149.67 meV, effective 122.55 meV
300 K Debye-Waller exponent: modes 18.476, effective 18.589, ratio 1.0061
300 K line standard deviation: modes 172.14 meV, effective 157.21 meV
mode keeping E and S: quantum 41.841 meV, q 1.4025 amu^1/2 A
polar inputs: radius 0.8 nm, eps_inf 5.4, eps_0 9.5, LO quantum 90 meV
neglected polar relaxation = 71.9 meV; S = 0.799
with polar mode: S 10.643, S_eff 12.417, ratio 1.1666
upper frequencies times 0.9: upper-surface E = 333.6 meV
softened 0-0 exponent: modes 9.332, effective 10.703
Morse depth = 9.0 eV; reduced displacement = 0.2139
Morse E: stretch 333.8 meV (-19.0 %), compression 512.1 meV (+24.3 %)
tests ok
```
